# Where electrons cross a parabolic Schottky barrier: thermionic-field emission: a program that tests the result

```python
"""
Thermionic-field emission through a parabolic depletion barrier.

Result under test: with U(x) = E_b (1 - x/w)^2 and Boltzmann electrons, the
product exp(-E/kT) exp(-G(E)) peaks at E_m = E_b / cosh^2(E00/kT), where it
equals exp(-E_b/E0), E0 = E00 coth(E00/kT).
  E     energy along the current, from the bulk conduction-band edge
  E_b   band bending; w depletion width; G WKB exponent
  E00   e hbar sqrt(pi N / (kappa m)) in Gaussian units
  N     donor density; kappa dielectric constant; m effective mass
  xi    bulk band edge minus Fermi level
Working units: eV and nm, with e^2 in Gaussian form (eV nm).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9           # eV nm
hbar_eVs = sc.hbar / sc.e
k_B = sc.k / sc.e                                      # eV/K

# Rough typical values for heavily doped amorphous In-Ga-Zn oxide
mass_ratio = 0.34
kappa = 10.0
kappa_optical = 4.0
donors_cm3 = 3e18
band_bending = 0.6                                     # eV
temperature = 300.0                                    # K
metal_depth = 5.7          # eV, model metal band bottom below barrier top
spread = 0.05              # eV, rough spread of band bending

N = donors_cm3 * 1e-21                                 # nm^-3
hm = sc.hbar**2 / (mass_ratio * sc.m_e) / sc.e * 1e18  # hbar^2/m, eV nm^2
kT = k_B * temperature
E00 = np.sqrt(np.pi * e2 * N * hm / kappa)


def width(E_b):
    return np.sqrt(kappa * E_b / (2 * np.pi * e2 * N))


def peak_formula(E_b, kT_):
    return E_b / np.cosh(E00 / kT_)**2


def slope_energy(kT_):
    return E00 / np.tanh(E00 / kT_)


def saddle_integral(E_b, kT_):
    u = E00 / kT_
    return (np.sqrt(4 * np.pi * E00 * E_b * np.tanh(u)) / np.cosh(u)
            * np.exp(-E_b / slope_energy(kT_)))


def action_by_position(E, E_b):
    """WKB exponent from its definition, by quadrature in position."""
    w = width(E_b)
    turning = w * (1 - np.sqrt(E / E_b))
    f = lambda x: np.sqrt(max(E_b * (1 - x / w)**2 - E, 0.0))
    value = quad(f, 0, turning, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return 2 * np.sqrt(2 / hm) * value


def wkb(E_b, energies, kappa_image=None):
    """exp(-G) below the top, 1 above; optional image force."""
    n = 4000
    w = width(E_b)
    x = (np.arange(n) + 0.5) * w / n
    U = E_b * (1 - x / w)**2
    if kappa_image is not None:
        U = U - e2 / (4 * kappa_image * x)
    root = np.sqrt(np.maximum(U[None, :] - energies[:, None], 0.0))
    return np.exp(-2 * np.sqrt(2 / hm) * root.sum(axis=1) * w / n)


def wkb_mobile(E_b, energies):
    """WKB with Boltzmann electrons screening the edge of the barrier."""
    n = 3000
    t = (np.arange(n) + 0.5) / n
    span = np.maximum(E_b - energies, 0.0)[:, None]
    U = energies[:, None] + span * t
    field_part = U - kT * (1 - np.exp(-U / kT))
    G = (np.sqrt(span * t / field_part) * span).mean(axis=1) / E00
    return np.exp(-G)


def wave_transmission(E_b, energies):
    """Schroedinger equation in thin slices, from metal to bulk."""
    n = 1500
    w = width(E_b)
    h = w / n
    k_metal = np.sqrt(2 * (energies - E_b + metal_depth) / hm)
    k_bulk = np.sqrt(2 * energies / hm)
    psi = np.ones(len(energies), dtype=complex)
    dpsi = -1j * k_metal
    for x in (np.arange(n) + 0.5) * h:
        U = E_b * (1 - x / w)**2
        q = np.sqrt(2 * (U - energies) / hm + 1e-14 + 0j)
        c, s = np.cosh(q * h), np.sinh(q * h)
        psi, dpsi = c * psi + s / q * dpsi, q * s * psi + c * dpsi
    incoming = np.abs(psi + 1j * dpsi / k_bulk)**2 / 4
    return k_metal / (k_bulk * incoming)


def emission(E_b, kT_, transmission):
    """Energy integral of the flux and the energy of its maximum."""
    energies = np.linspace(1e-3, E_b + 0.4, 800)
    y = transmission(E_b, energies) * np.exp(-energies / kT_)
    return trapezoid(y, energies), energies[np.argmax(y)]


def measured_slope_energy(E_b, transmission, step=0.02):
    up = emission(E_b + step, kT, transmission)[0]
    down = emission(E_b - step, kT, transmission)[0]
    return 2 * step / np.log(down / up)


# --- Gaussian expression against half the SI plasma energy
omega = np.sqrt(donors_cm3 * 1e6 * sc.e**2
                / (kappa * sc.epsilon_0 * mass_ratio * sc.m_e))
assert abs(E00 / (0.5 * hbar_eVs * omega) - 1) < 1e-6

# --- Depletion charge integrated twice must give the band bending
w = width(band_bending)
charge_integral = quad(lambda x: 4 * np.pi * e2 * N / kappa * x, 0, w)[0]
assert abs(charge_integral / band_bending - 1) < 1e-9

# --- Closed form of the exponent and of its derivative
for fraction in (0.05, 0.3, 0.65, 0.9):
    E = fraction * band_bending
    s = np.sqrt(1 - fraction)
    closed = band_bending / E00 * (s - fraction * np.arctanh(s))
    assert abs(action_by_position(E, band_bending) / closed - 1) < 1e-6
    d = 1e-4
    numeric = (action_by_position(E + d, band_bending)
               - action_by_position(E - d, band_bending)) / (2 * d)
    formula = -np.arccosh(1 / np.sqrt(fraction)) / E00
    assert abs(numeric / formula - 1) < 1e-3

# --- Peak position, peak value and curvature at several temperatures
for T in (150.0, 300.0, 450.0):
    kt = k_B * T
    total = lambda E: E / kt + action_by_position(E, band_bending)
    found = minimize_scalar(total, bounds=(1e-3, band_bending - 1e-4),
                            method="bounded", options={"xatol": 1e-7})
    E_m = peak_formula(band_bending, kt)
    assert abs(found.x - E_m) < 1e-3 * band_bending
    assert abs(found.fun * slope_energy(kt) / band_bending - 1) < 1e-5
    d = 4e-3
    curvature = (total(E_m + d) - 2 * total(E_m) + total(E_m - d)) / d**2
    expected = 1 / (2 * E00 * E_m * np.tanh(E00 / kt))
    assert abs(curvature / expected - 1) < 5e-3
    if T == temperature:
        numerical_peak = found.x

# --- Fermi level of the bulk from Fermi-Dirac statistics
N_c = 2 * (kT / (2 * np.pi * hm))**1.5


def bulk_density(eta):
    f = lambda y: 2 * y * y / (1 + np.exp(y * y - eta))
    return N_c * 2 / np.sqrt(np.pi) * quad(f, 0, 8)[0]


xi = -kT * brentq(lambda eta: bulk_density(eta) - N, -8, 8)

# --- Flux: one-dimensional formula against the momentum-space integral
to_A_cm2 = sc.e * 1e14
rate = kT / (2 * np.pi**2 * hm * hbar_eVs) * np.exp(-xi / kT) * to_A_cm2
direct, _ = emission(band_bending, kT, wkb)
J_direct = rate * direct
J_saddle = rate * saddle_integral(band_bending, kT)
J_thermionic = rate * kT * np.exp(-band_bending / kT)

kx = np.linspace(0.02, np.sqrt(2 * (band_bending + 0.4) / hm), 900)
kt_perp = np.linspace(0, np.sqrt(2 * 22 * kT / hm), 500)
energy = hm / 2 * (kx[:, None]**2 + kt_perp[None, :]**2)
occupation = 1 / (1 + np.exp((energy + xi) / kT))
transverse = trapezoid(2 * np.pi * kt_perp * occupation, kt_perp, axis=1)
velocity = hm * kx / hbar_eVs
D = wkb(band_bending, hm * kx**2 / 2)
J_momentum = (2 / (2 * np.pi)**3 * trapezoid(velocity * D * transverse, kx)
              * to_A_cm2)
assert abs(J_momentum / J_direct - 1) < 0.01

# --- Gaussian integral over the peak: good here, better for a high barrier
assert abs(J_saddle / J_direct - 1) < 0.04
high = 3.0
ratio_high = saddle_integral(high, kT) / emission(high, kT, wkb)[0]
assert abs(ratio_high - 1) < 0.01

# --- Slope of the flux with band bending, including the prefactor
E0 = slope_energy(kT)
slope_direct = measured_slope_energy(band_bending, wkb)
slope_corrected = 1 / (1 / E0 - 1 / (2 * band_bending))
assert abs(slope_direct / slope_corrected - 1) < 0.01

# --- Limits of the slope energy, from numerical minimization of the exponent
for kt, limit in ((10 * E00, 10 * E00), (E00 / 4, E00)):
    total = lambda E: E / kt + action_by_position(E, band_bending)
    found = minimize_scalar(total, bounds=(1e-7, band_bending * (1 - 1e-9)),
                            method="bounded", options={"xatol": 1e-8})
    assert abs(band_bending / found.fun / limit - 1) < 0.01

# --- First integral of Poisson's equation with mobile electrons
reach = lambda x, y: y[0] - band_bending / kT
reach.terminal = True
sol = solve_ivp(lambda x, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                [1e-3, 1e-3], events=reach, rtol=1e-9, atol=1e-12)
v, dv = sol.y[:, -1]
assert abs(dv**2 / 2 / (v - 1 + np.exp(-v)) - 1) < 1e-4

# --- Neglected effects, estimated in simple models
# Leading WKB overstates the flux gain from the image force: the wave equation
# with and without it gives a factor of about 2 to 3 (static kappa) or 8 to 10
# (optical kappa), depending on how the image term is cut off at the metal.
# The flux factor of the wave equation itself depends on the model metal.
image_static = lambda b, en: wkb(b, en, kappa)
image_optical = lambda b, en: wkb(b, en, kappa_optical)
effects = []
for name, model in (("image force in leading WKB, static kappa", image_static),
                    ("image force in leading WKB, optical kappa", image_optical),
                    ("mobile electrons", wkb_mobile),
                    ("wave equation", wave_transmission)):
    integral, peak = emission(band_bending, kT, model)
    effects.append((name, integral / direct, peak,
                    measured_slope_energy(band_bending, model)))
wave = effects[-1]
assert abs(wave[2] - peak_formula(band_bending, kT)) < 0.04
assert abs(wave[3] / E0 - 1) < 0.10


def barrier_top(kappa_image):
    x = np.linspace(1e-3, w, 200001)
    return np.max(band_bending * (1 - x / w)**2 - e2 / (4 * kappa_image * x))


nodes, weights = np.polynomial.hermite_e.hermegauss(9)
fluxes = [emission(band_bending + spread * z, kT, wkb)[0] for z in nodes]
spread_gain = np.dot(weights, fluxes) / weights.sum() / direct

# --- Printed numbers
u = E00 / kT
E_m = peak_formula(band_bending, kT)
sigma = np.sqrt(2 * E00 * E_m * np.tanh(u))
print(f"effective mass: {mass_ratio} m_e")
print(f"dielectric constant, static: {kappa:.0f}")
print(f"dielectric constant, optical: {kappa_optical:.0f}")
print(f"donor density: {donors_cm3:.1e} cm^-3")
print(f"band bending E_b: {band_bending:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"kT: {kT*1e3:.2f} meV")
print(f"depletion width w: {w:.2f} nm")
print(f"field at the metal: {20*band_bending/w:.3f} MV/cm")
print(f"E00: {E00*1e3:.2f} meV")
print(f"u = E00/kT: {u:.4f}")
print(f"cosh u: {np.cosh(u):.4f}")
print(f"tanh u: {np.tanh(u):.4f}")
print(f"peak energy E_m, formula: {E_m:.4f} eV")
print(f"peak energy, numerical minimum: {numerical_peak:.4f} eV")
print(f"E_m in J: {E_m*sc.e:.3e} J")
print(f"peak below barrier top: {band_bending-E_m:.4f} eV")
print(f"peak width (standard deviation): {sigma:.4f} eV")
print(f"WKB exponent G at E_m: {action_by_position(E_m, band_bending):.3f}")
print(f"Boltzmann exponent E_m/kT: {E_m/kT:.3f}")
print(f"total exponent E_b/E0: {band_bending/E0:.3f}")
print(f"slope energy E0: {E0*1e3:.2f} meV")
print(f"E0 in J: {E0*sc.e:.3e} J")
print(f"ideality factor E0/kT: {E0/kT:.3f}")
print(f"slope energy with prefactor, formula: {slope_corrected*1e3:.2f} meV")
print(f"slope energy from direct fluxes: {slope_direct*1e3:.2f} meV")
print(f"band edge minus Fermi level xi: {xi*1e3:.2f} meV")
print(f"(E_m + xi)/kT: {(E_m+xi)/kT:.2f}")
print(f"one-way flux, direct integral: {J_direct:.3e} A/cm^2")
print(f"one-way flux, peak formula: {J_saddle:.3e} A/cm^2")
print(f"one-way flux, momentum integral: {J_momentum:.3e} A/cm^2")
print(f"thermionic flux over the top: {J_thermionic:.3e} A/cm^2")
print(f"gain over thermionic flux: {J_direct/J_thermionic:.1f}")
print(f"peak formula/direct flux at E_b = {high:.0f} eV: {ratio_high:.4f}")
for T in (200.0, 300.0, 400.0):
    kt = k_B * T
    em = peak_formula(band_bending, kt)
    sd = np.sqrt(2 * E00 * em * np.tanh(E00 / kt))
    r = saddle_integral(band_bending, kt) / emission(band_bending, kt, wkb)[0]
    print(f"{T:.0f} K: E_m {em:.3f} eV, E0 {slope_energy(kt)*1e3:.2f} meV, "
          f"top is {(band_bending-em)/sd:.2f} widths above peak, "
          f"peak formula/direct flux {r:.3f}")
print(f"barrier top with image force, static: {barrier_top(kappa):.3f} eV")
print(f"barrier top with image force, optical: "
      f"{barrier_top(kappa_optical):.3f} eV")
print(f"model metal band bottom below barrier top: {metal_depth:.1f} eV")
for name, factor, peak, slope in effects:
    print(f"{name}: flux factor {factor:.2f}, peak {peak:.2f} eV, "
          f"slope energy {slope*1e3:.1f} meV")
print(f"assumed spread of band bending: {spread*1e3:.0f} meV")
print(f"flux factor from that spread: {spread_gain:.2f}")
print(f"mean donor spacing N^(-1/3): {N**(-1/3):.2f} nm")
print("finished without a failed check")
```

Running it gives:

```
effective mass: 0.34 m_e
dielectric constant, static: 10
dielectric constant, optical: 4
donor density: 3.0e+18 cm^-3
band bending E_b: 0.60 eV
temperature: 300 K
kT: 25.85 meV
depletion width w: 14.87 nm
field at the metal: 0.807 MV/cm
E00: 17.44 meV
u = E00/kT: 0.6746
cosh u: 1.2363
tanh u: 0.5880
peak energy E_m, formula: 0.3925 eV
peak energy, numerical minimum: 0.3925 eV
E_m in J: 6.289e-20 J
peak below barrier top: 0.2075 eV
peak width (standard deviation): 0.0897 eV
WKB exponent G at E_m: 5.045
Boltzmann exponent E_m/kT: 15.184
total exponent E_b/E0: 20.229
slope energy E0: 29.66 meV
E0 in J: 4.752e-21 J
ideality factor E0/kT: 1.147
slope energy with prefactor, formula: 30.41 meV
slope energy from direct fluxes: 30.45 meV
band edge minus Fermi level xi: 7.61 meV
(E_m + xi)/kT: 15.48
one-way flux, direct integral: 3.824e-02 A/cm^2
one-way flux, peak formula: 3.905e-02 A/cm^2
one-way flux, momentum integral: 3.824e-02 A/cm^2
thermionic flux over the top: 2.281e-04 A/cm^2
gain over thermionic flux: 167.7
peak formula/direct flux at E_b = 3 eV: 1.0038
200 K: E_m 0.247 eV, E0 22.75 meV, top is 4.33 widths above peak, peak formula/direct flux 1.014
300 K: E_m 0.393 eV, E0 29.66 meV, top is 2.31 widths above peak, peak formula/direct flux 1.021
400 K: E_m 0.469 eV, E0 37.36 meV, top is 1.50 widths above peak, peak formula/direct flux 1.031
barrier top with image force, static: 0.493 eV
barrier top with image force, optical: 0.433 eV
model metal band bottom below barrier top: 5.7 eV
image force in leading WKB, static kappa: flux factor 4.66, peak 0.41 eV, slope energy 30.1 meV
image force in leading WKB, optical kappa: flux factor 24.20, peak 0.41 eV, slope energy 30.2 meV
mobile electrons: flux factor 0.86, peak 0.40 eV, slope energy 30.5 meV
wave equation: flux factor 0.68, peak 0.37 eV, slope energy 31.3 meV
assumed spread of band bending: 50 meV
flux factor from that spread: 3.82
mean donor spacing N^(-1/3): 6.93 nm
finished without a failed check
```
